# Folding an indirect gap to Γ does not make it optically direct: a program that tests the result

```python
"""
RESULT UNDER TEST
Folding an indirect gap to Gamma of a supercell leaves the momentum matrix
element between the band edges zero. A superlattice potential lam*u(r) for
which P1 is not zero makes it grow as lam*P1 at small lam, where
  P1 = sum_{m at kc} <c|p|m><m|u|v>/(Ev-Em)
     + sum_{m at kv} <c|u|m><m|p|v>/(Ec-Em).
SYMBOLS
v, c   : valence maximum (at M) and conduction minimum (at X), 2D square lattice
a      : primitive lattice constant, nm;  Vx, Vy : potential coefficients, eV
lam    : superlattice strength, eV
p      : momentum divided by hbar, 1/nm
Plane waves are exp(i*pi*(nx*x+ny*y)/a); integer pairs n belong to the 2x2
supercell at Gamma. M has (odd, odd), X has (odd, even) pairs.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import hbar, m_e, e

a, Vx, Vy = 0.5, 1.0, 1.2
unit_k = np.pi / a
half_h2m = hbar**2 / (2 * m_e * e) * 1e18          # hbar^2/(2m), eV nm^2

crystal = {(2, 0): -Vx, (-2, 0): -Vx, (0, 2): -Vy, (0, -2): -Vy}
# u = cos(pi y/a) cos(2 pi x/a)
u_mixed = {(s, t): 0.25 for s in (2, -2) for t in (1, -1)}
# u = cos(pi y/a): total potential remains separable
u_separable = {(0, 1): 0.5, (0, -1): 0.5}
# u = cos(pi x/a) cos(2 pi y/a): does not connect X and M
u_wrong_q = {(s, t): 0.25 for s in (1, -1) for t in (2, -2)}


def potential(bra, ket, fourier):
    """Matrix of a local potential between two plane-wave sets."""
    diff = bra[:, None, :] - ket[None, :, :]
    out = np.zeros(diff.shape[:2])
    for q, value in fourier.items():
        hit = (np.abs(diff[..., 0] - q[0]) < 1e-9)
        hit &= (np.abs(diff[..., 1] - q[1]) < 1e-9)
        out[hit] += value
    return out


def hamiltonian(n):
    kinetic = half_h2m * unit_k**2 * np.sum(n**2, axis=1)
    return np.diag(kinetic) + potential(n, n, crystal)


def grid_pairs(values):
    return np.array([(i, j) for i in values for j in values], float)


def strength(p, energy):
    """Oscillator strength 2 hbar^2 |p|^2/(m energy), per spin."""
    return 4 * half_h2m * p**2 / energy


# ---- primitive cell: locate the band edges --------------------------------
g = 2 * grid_pairs(range(-5, 6))
t_values = np.linspace(0, 1, 9)
k_list = [(s, t) for s in t_values for t in t_values]
bands = np.array([np.linalg.eigvalsh(hamiltonian(g + np.array(k)))[:2]
                  for k in k_list])
k_top = k_list[int(np.argmax(bands[:, 0]))]
k_bottom = k_list[int(np.argmin(bands[:, 1]))]
indirect_gap = bands[:, 1].min() - bands[:, 0].max()
direct_gap = (bands[:, 1] - bands[:, 0]).min()
assert k_top == (1.0, 1.0) and k_bottom == (1.0, 0.0)
assert 0 < indirect_gap < direct_gap - 0.1

nM, nX = g + np.array([1, 1]), g + np.array([1, 0])
EM, CM = eigh(hamiltonian(nM))
EX, CX = eigh(hamiltonian(nX))
pM = CM.T @ (unit_k * nM[:, :1] * CM)               # x component at M
pX = CX.T @ (unit_k * nX[:, :1] * CX)               # x component at X
Ev, Ec = EM[0], EX[1]

# ---- unperturbed supercell, no primitive labels used ----------------------
n = grid_pairs(range(-10, 11))
H0 = hamiltonian(n)
E0, C0 = eigh(H0)
V_INDEX, C_INDEX = 3, 4                            # four filled folded bands
v0, c0 = C0[:, V_INDEX], C0[:, C_INDEX]
folded_gap = E0[C_INDEX] - E0[V_INDEX]
assert abs(folded_gap - indirect_gap) < 1e-6
p_folded = np.array([c0 @ (unit_k * n[:, i] * v0) for i in (0, 1)])
assert np.max(np.abs(p_folded)) < 1e-8

pairs = []
for i in range(4):
    for j in range(4, 14):
        vec = [C0[:, j] @ (unit_k * n[:, d] * C0[:, i]) for d in (0, 1)]
        pairs.append((E0[j] - E0[i], np.linalg.norm(vec)))
lowest_bright = min(en for en, p in pairs if p > 1e-5)
dark_below = sum(en < direct_gap - 1e-5 for en, p in pairs)
assert abs(lowest_bright - direct_gap) < 1e-6
assert dark_below >= 1

# ---- real-space integral, one primitive cell at a time --------------------
nodes, weights = np.polynomial.legendre.leggauss(24)


def cell_integrals(bra, ket):
    """Integrals of bra* (-i d/dx) ket over the four cells [ix, iy]."""
    result = np.zeros((2, 2), complex)
    ww = np.outer(weights, weights).ravel() * (a / 2)**2
    for ix in (0, 1):
        for iy in (0, 1):
            x, y = np.meshgrid(a * (ix + nodes / 2), a * (iy + nodes / 2),
                               indexing="ij")
            r = np.column_stack([x.ravel(), y.ravel()])
            waves = np.exp(1j * unit_k * (r @ n.T)) / (2 * a)
            f = (waves @ bra).conj() * (waves @ (unit_k * n[:, 0] * ket))
            result[ix, iy] = np.sum(ww * f)
    return result


cells_dark = cell_integrals(c0, v0)
bright_index = 4 + int(np.argmax([abs(C0[:, j] @ (unit_k * n[:, 0] * v0))
                                  for j in range(4, 14)]))
b0 = C0[:, bright_index]
cells_bright = cell_integrals(b0, v0)
assert abs(cells_dark[0, 0]) > 0.1
assert np.allclose(cells_dark[:, 1], -cells_dark[:, 0], atol=1e-7)
assert np.allclose(cells_dark[1], cells_dark[0], atol=1e-7)
assert np.allclose(cells_bright, cells_bright[0, 0], atol=1e-7)
p_direct = abs(pM[1, 0])
assert abs(abs(cells_bright.sum()) - p_direct) < 1e-5
assert abs(E0[bright_index] - E0[V_INDEX] - (EM[1] - EM[0])) < 1e-6


# ---- first-order theory from primitive states only ------------------------
def first_order(fourier):
    """P1, its two leading terms, and leaked weight of c, per lam or lam^2."""
    uXM = CX.T @ potential(nX, nM, fourier) @ CM
    from_v = pX[1, :] * uXM[:, 0] / (Ev - EX)
    from_c = uXM[1, :] * pM[:, 0] / (Ec - EM)
    leak = np.sum((uXM[1, :] / (Ec - EM))**2)
    return from_v.sum() + from_c.sum(), from_v[0], from_c[1], leak


P1, term_v, term_c, leak1 = first_order(u_mixed)
P1_sep, sep_v, sep_c, leak_sep = first_order(u_separable)
assert abs((term_v + term_c) / P1 - 1) < 0.1
assert abs(sep_v) > 0.1 and abs(sep_v + sep_c) < 1e-5 * abs(sep_v)
assert abs(P1_sep) < 1e-5 * abs(sep_v)


# ---- full diagonalization with the superlattice potential -----------------
def perturbed(lam, fourier):
    """Gap, signed p_x, |p_y|, weight of c outside X; phases follow lam=0."""
    E, C = eigh(H0 + lam * potential(n, n, fourier), subset_by_index=[0, 7])
    v, c = C[:, V_INDEX], C[:, C_INDEX]
    assert (v @ v0)**2 > 0.5 and (c @ c0)**2 > 0.5
    v, c = v * np.sign(v @ v0), c * np.sign(c @ c0)
    at_X = (n[:, 0] % 2 == 1) & (n[:, 1] % 2 == 0)
    px = c @ (unit_k * n[:, 0] * v)
    py = c @ (unit_k * n[:, 1] * v)
    return E[C_INDEX] - E[V_INDEX], px, abs(py), np.sum(c[~at_X]**2)


lams = [0.01, 0.02, 0.04, 0.08, 0.16, 0.32, 0.64]
scan = {lam: perturbed(lam, u_mixed) for lam in lams}
deviation = {lam: abs(scan[lam][1]) / (lam * abs(P1)) - 1 for lam in lams}
assert abs(deviation[0.01]) < 0.005
dev_ratio = deviation[0.04] / deviation[0.02]
assert abs(dev_ratio - 4) < 0.15                   # next correction is lam^2
assert max(row[2] for row in scan.values()) < 1e-7
assert abs(scan[0.02][3] / (leak1 * 0.02**2) - 1) < 0.02
reverse = perturbed(-0.08, u_mixed)
assert abs(reverse[0] - scan[0.08][0]) < 1e-9
assert abs(reverse[1] + scan[0.08][1]) < 1e-7

separable = perturbed(0.08, u_separable)
wrong_q = perturbed(0.08, u_wrong_q)
for case in (separable, wrong_q):
    assert case[3] > 1e-5                          # translation is broken
    assert abs(case[1]) < 1e-7 and case[2] < 1e-7  # transition stays dark

# ---- output ---------------------------------------------------------------
f_direct = strength(p_direct, EM[1] - EM[0])
print(f"lattice constant a = {a} nm; Vx = {Vx} eV; Vy = {Vy} eV")
print(f"hbar^2/(2m) = {half_h2m:.6f} eV nm^2; pi/a = {unit_k:.4f} 1/nm")
print(f"valence maximum at k = {k_top} pi/a, E = {Ev:.4f} eV")
print(f"conduction minimum at k = {k_bottom} pi/a, E = {Ec:.4f} eV")
print(f"first band at X: {EX[0]:.4f} eV; second band at M: {EM[1]:.4f} eV")
print(f"separation M-X, first band:  {EM[0]-EX[0]:.4f} eV")
print(f"separation M-X, second band: {EM[1]-EX[1]:.4f} eV")
print(f"primitive indirect gap = {indirect_gap:.4f} eV")
print(f"primitive smallest direct gap = {direct_gap:.4f} eV")
print(f"supercell gap at Gamma, lam=0: {folded_gap:.4f} eV")
print(f"largest |p| component across it: {np.max(np.abs(p_folded)):.1e} 1/nm")
print(f"lowest bright supercell transition: {lowest_bright:.4f} eV")
print(f"dark supercell transitions below it: {dark_below}")
sign = np.sign(cells_dark[0, 0].real)
print("cell integrals of p_x for the folded pair, 1/nm:")
for ix in (0, 1):
    for iy in (0, 1):
        print(f"  cell ({ix},{iy}): {sign*cells_dark[ix, iy].real:+.4f}")
print(f"each cell, direct pair at M: {abs(cells_bright[0, 0]):.4f} 1/nm")
print(f"direct pair at M: |p_x| = {p_direct:.4f} 1/nm, f = {f_direct:.4f}")
s = np.sign(P1)
print(f"first-order slope |P1| = {abs(P1):.4f} 1/(nm eV)")
print(f"  leading term, v mixed with first band at X: {s*term_v:+.4f}")
print(f"  leading term, c mixed with second band at M: {s*term_c:+.4f}")
print(f"  separable u, same two terms: {abs(sep_v):+.4f}, "
      f"{np.sign(sep_v)*sep_c:+.4f} 1/(nm eV)")
print(f"leaked weight of c / lam^2, first order: {leak1:.4f} 1/eV^2")
print("lam(eV) gap(eV) |p_x|(1/nm) linear(1/nm) f/f_direct leaked weight")
for lam in lams:
    gap, px, py, leak = scan[lam]
    print(f"{lam:5.2f}  {gap:.4f}  {abs(px):.5f}  {lam*abs(P1):.5f}  "
          f"{strength(px, gap)/f_direct:.3e}  {leak:.3e}")
print(f"deviation from linear law, lam 0.04 over 0.02: {dev_ratio:.3f}")
print(f"p_x at lam=-0.08 over p_x at +0.08: {reverse[1]/scan[0.08][1]:.6f}")
print("exceptions at lam = 0.08 eV:")
print(f"  separable: |p_x| = {abs(separable[1]):.1e} 1/nm, "
      f"leaked weight {separable[3]:.3e}")
print(f"  wrong wavevector: |p_x| = {abs(wrong_q[1]):.1e} 1/nm, "
      f"leaked weight {wrong_q[3]:.3e}")
print("no test failed")
```

Running it gives:

```
lattice constant a = 0.5 nm; Vx = 1.0 eV; Vy = 1.2 eV
hbar^2/(2m) = 0.038100 eV nm^2; pi/a = 6.2832 1/nm
valence maximum at k = (np.float64(1.0), np.float64(1.0)) pi/a, E = 0.6236 eV
conduction minimum at k = (np.float64(1.0), np.float64(0.0)) pi/a, E = 1.9645 eV
first band at X: -0.0218 eV; second band at M: 2.6099 eV
separation M-X, first band:  0.6454 eV
separation M-X, second band: 0.6454 eV
primitive indirect gap = 1.3409 eV
primitive smallest direct gap = 1.9863 eV
supercell gap at Gamma, lam=0: 1.3409 eV
largest |p| component across it: 1.3e-13 1/nm
lowest bright supercell transition: 1.9863 eV
dark supercell transitions below it: 2
cell integrals of p_x for the folded pair, 1/nm:
  cell (0,0): +1.5385
  cell (0,1): -1.5385
  cell (1,0): +1.5385
  cell (1,1): -1.5385
each cell, direct pair at M: 1.5922 1/nm
direct pair at M: |p_x| = 6.3687 1/nm, f = 3.1120
first-order slope |P1| = 7.8605 1/(nm eV)
  leading term, v mixed with first band at X: +4.6403
  leading term, c mixed with second band at M: +3.2892
  separable u, same two terms: +8.0949, -8.0949 1/(nm eV)
leaked weight of c / lam^2, first order: 0.2681 1/eV^2
lam(eV) gap(eV) |p_x|(1/nm) linear(1/nm) f/f_direct leaked weight
 0.01  1.3409  0.07860  0.07861  2.256e-04  2.681e-05
 0.02  1.3407  0.15716  0.15721  9.022e-04  1.072e-04
 0.04  1.3401  0.31401  0.31442  3.603e-03  4.285e-04
 0.08  1.3377  0.62559  0.62884  1.433e-02  1.708e-03
 0.16  1.3280  1.23231  1.25769  5.600e-02  6.730e-03
 0.32  1.2906  2.32981  2.51537  2.060e-01  2.544e-02
 0.64  1.1586  3.91093  5.03074  6.465e-01  8.387e-02
deviation from linear law, lam 0.04 over 0.02: 3.994
p_x at lam=-0.08 over p_x at +0.08: -1.000000
exceptions at lam = 0.08 eV:
  separable: |p_x| = 1.3e-13 1/nm, leaked weight 1.003e-02
  wrong wavevector: |p_x| = 1.3e-19 1/nm, leaked weight 2.576e-05
no test failed
```
